# Tunnelling Gain from Silica Scavenging: Leading Exponential and First Corrections: test program

```python
"""
Result under test: thinning silica by dt multiplies the WKB transmission
of a rectangular-barrier stack by R = exp(2*kappa*dt), where
kappa = sqrt(2*m*m0*phi)/hbar, with all other layers unchanged.
phi: barrier above electron energy (eV); m: mass / free-electron mass m0.
Lengths are in nm and fields in V/nm (1 V/nm = 10 MV/cm).
Exact matching uses continuity of psi and psi'/m. Further calculations
size field, supply, thermal, image-force and band-dispersion effects.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import ai_zeros

C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18   # hbar^2/(2 m0), eV nm^2
HBAR = sc.hbar / sc.e                         # eV s

phi_ox, m_ox, eps_ox = 3.1, 0.5, 3.9
phi_hk, m_hk, eps_hk, t_hk = 1.5, 0.2, 20.0, 2.0
t_before, t_after = 1.0, 0.5
dt = t_before - t_after
m_sub, eps_sub, kinetic_sub = 0.9, 11.7, 0.1
m_gate, kinetic_gate = 1.0, 5.0
voltage, temperature = 0.5, 358.0
eps_optical, gap_ox, breakdown = 2.1, 9.0, 1.0


def decay(phi, mass):
    return np.sqrt(mass * phi / C)


def scatter(layers):
    """Exact transmission and reflection; layers = (width, barrier, mass)."""
    eta_left = np.sqrt(m_sub * kinetic_sub / C) / m_sub
    eta_right = np.sqrt(m_gate * kinetic_gate / C) / m_gate
    state = np.array([1.0 + 0j, 1j * eta_right])
    for width, phi, mass in reversed(layers):
        k = decay(phi, mass)
        ch, sh = np.cosh(k * width), np.sinh(k * width)
        state = np.array([[ch, -mass * sh / k],
                          [-k * sh / mass, ch]]) @ state
    incoming = (state[0] + state[1] / (1j * eta_left)) / 2
    reflected = (state[0] - state[1] / (1j * eta_left)) / 2
    return (eta_right / eta_left / abs(incoming)**2,
            abs(reflected / incoming)**2)


def stack(t, upper=t_hk, phi=phi_ox, mass=m_ox):
    return [(t, phi, mass), (upper, phi_hk, m_hk)]


def exact_ratio(t_old, t_new, **changes):
    return (scatter(stack(t_new, **changes))[0]
            / scatter(stack(t_old, **changes))[0])


def oxide_field(t):
    return voltage / (t + eps_ox * t_hk / eps_hk)


def action(t, field=0.0, energy=0.0):
    """WKB exponent 2*integral(kappa dx) for the complete stack."""
    field_hk = field * eps_ox / eps_hk
    first = quad(lambda x: decay(phi_ox - energy - field * x, m_ox), 0, t)[0]
    second = quad(lambda x: decay(phi_hk - energy - field * t
                                  - field_hk * x, m_hk), 0, t_hk)[0]
    return 2 * (first + second)


def staircase(t, slices=200):
    """Tilted stack cut into flat slices for exact matching."""
    f1 = oxide_field(t)
    f2 = f1 * eps_ox / eps_hk
    mid = (np.arange(slices) + 0.5) / slices
    return ([(t / slices, phi_ox - f1 * t * s, m_ox) for s in mid]
            + [(t_hk / slices, phi_hk - f1 * t - f2 * t_hk * s, m_hk)
               for s in mid])


# Main result, compared with exact wave matching
kappa = decay(phi_ox, m_ox)
kappa_hk = decay(phi_hk, m_hk)
R = np.exp(2 * kappa * dt)
R_exact = exact_ratio(t_before, t_after)
trans, refl = scatter([(0.1, phi_ox, m_ox)])
assert abs(trans + refl - 1) < 1e-10
assert 550 < R < 650
# Residual multiple reflections are of order 1/R.
for upper in (1.0, 2.0, 3.0):
    assert abs(exact_ratio(t_before, t_after, upper=upper) / R - 1) < 0.005
R_complete = exact_ratio(t_after, 0.0)
bare_after = scatter([(t_after, phi_ox, m_ox)])[0]
R_bare = scatter([])[0] / bare_after
assert abs(R_bare / R - 1) > 0.1

# Multiple-reflection formula, including the complete-removal limit
eta_s = np.sqrt(m_sub * kinetic_sub / C) / m_sub
eta_g = np.sqrt(m_gate * kinetic_gate / C) / m_gate
eta_o = kappa / m_ox
r_left = (eta_o + 1j * eta_s) / (eta_o - 1j * eta_s)
r_right = (eta_o + 1j * eta_g) / (eta_o - 1j * eta_g)
loop = r_left * r_right
predicted_bare = R * abs((1 - loop / R) / (1 - loop))**2
assert abs(predicted_bare / R_bare - 1) < 1e-8

# Logarithmic sensitivities from exact matching
h = 0.01
for name, value in (("mass", m_ox), ("phi", phi_ox)):
    up = exact_ratio(t_before, t_after, **{name: value * (1 + h)})
    down = exact_ratio(t_before, t_after, **{name: value * (1 - h)})
    slope = np.log(up / down) / np.log((1 + h) / (1 - h))
    assert abs(slope / (np.log(R) / 2) - 1) < 0.01
R_light = np.exp(2 * decay(phi_ox, 0.4) * dt)
R_heavy = np.exp(2 * decay(phi_ox, 0.6) * dt)

# Fixed voltage: WKB against exact matching of a staircase
F = np.array([oxide_field(t_before), oxide_field(t_after)])
R_voltage = np.exp(action(t_before, F[0]) - action(t_after, F[1]))
R_stair = (scatter(staircase(t_after))[0]
           / scatter(staircase(t_before))[0])
# WKB omits slowly varying prefactors, hence the ten-percent tolerance.
assert abs(R_stair / R_voltage - 1) < 0.10
assert np.all(F < breakdown)
assert max(F[0] * t_before, F[1] * t_after) < phi_ox

# Surface confinement and attempt rate
F_sub = F * eps_ox / eps_sub
airy = -ai_zeros(1)[0][0]
E0 = airy * (C / m_sub)**(1 / 3) * F_sub**(2 / 3)
rate = F_sub / (2 * HBAR * np.sqrt(m_sub * E0 / C))
for field, level, attempt in zip(F_sub, E0, rate):
    step = 0.01
    x = step * np.arange(1, 1500)
    diagonal = 2 * C / m_sub / step**2 + field * x
    off = np.full(len(x) - 1, -C / m_sub / step**2)
    numeric = eigh_tridiagonal(diagonal, off, select="i",
                               select_range=(0, 0), eigvals_only=True)[0]
    assert abs(numeric / level - 1) < 0.001

    def inverse_speed(y):
        """Inverse speed at distance y from the classical turning point."""
        return HBAR / (2 * np.sqrt(C * field * y / m_sub))

    # The period is tiny in seconds, so only relative error is meaningful.
    period = 2 * quad(inverse_speed, 0, level / field,
                      epsabs=0, epsrel=1e-9, limit=200)[0]
    assert abs(period * attempt - 1) < 1e-5
charge_gain = F[1] / F[0]
rate_gain = rate[1] / rate[0]
R_confined = np.exp(action(t_before, F[0], E0[0])
                    - action(t_after, F[1], E0[1]))
R_current = R_confined * charge_gain * rate_gain

# Thermal spread of the energy normal to the layers
kT = sc.k * temperature / sc.e


def thermal_gain(t):
    base = action(t)

    def weighted(E):
        exponent = 2 * (t * decay(phi_ox - E, m_ox)
                        + t_hk * decay(phi_hk - E, m_hk))
        return np.exp(base - exponent - E / kT) / kT

    return quad(weighted, 0, 1.4)[0]


gains = []
for t in (t_before, t_after):
    gain = thermal_gain(t)
    slope = kappa * t / phi_ox + kappa_hk * t_hk / phi_hk
    assert abs(gain * (1 - slope * kT) - 1) < 0.01
    gains.append(gain)
R_thermal = R * gains[1] / gains[0]

# Substrate image force, with the optical permittivity of silica
contrast = (eps_sub - eps_optical) / (eps_sub + eps_optical)
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * eps_optical) * 1e9
c_image = coulomb * contrast / 4
x_test = 0.75
work = quad(lambda x: coulomb * contrast / (2 * x)**2,
            x_test, np.inf)[0]
image_energy = c_image / x_test
# Half the interaction energy of a fixed charge equals this force work.
assert abs(work / image_energy - 1) < 1e-7
R_image = np.exp(2 * quad(lambda x: decay(phi_ox - c_image / x, m_ox),
                          t_after, t_before)[0])

# Two-band dispersion at unchanged mass
R_twoband = np.exp(2 * kappa * np.sqrt(1 - phi_ox / gap_ox) * dt)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Silica barrier", phi_ox, "eV")
show("Silica mass", m_ox, "free-electron masses")
show("Silica thickness before", t_before, "nm")
show("Silica thickness after", t_after, "nm")
show("Upper oxide thickness", t_hk, "nm")
show("Upper oxide barrier", phi_hk, "eV")
show("Upper oxide mass", m_hk, "free-electron masses")
show("Silica decay constant", kappa, "1/nm")
show("Upper oxide decay constant", kappa_hk, "1/nm")
show("Exponent before", action(t_before), "(dimensionless)")
show("Exponent after", action(t_after), "(dimensionless)")
show("WKB transmission before", np.exp(-action(t_before)))
show("WKB transmission after", np.exp(-action(t_after)))
show("Main WKB ratio", R, "times")
show("Exact ratio, silica 1.0 to 0.5 nm", R_exact, "times")
show("Exact ratio, silica 0.5 to 0 nm in stack", R_complete, "times")
show("Exact ratio, bare silica 0.5 to 0 nm", R_bare, "times")
show("Silica thickness per decade", np.log(10) / (2 * kappa), "nm")
show("Factor per 0.1 nm silica", np.exp(0.2 * kappa), "times")
show("Ratio for mass 0.4", R_light, "times")
show("Ratio for mass 0.6", R_heavy, "times")
show("Stack voltage", voltage, "V")
show("Equivalent oxide thickness before", voltage / F[0], "nm")
show("Equivalent oxide thickness after", voltage / F[1], "nm")
show("Capacitance and charge gain", charge_gain, "times")
show("Silica field before", 10 * F[0], "MV/cm")
show("Silica field after", 10 * F[1], "MV/cm")
show("Rough breakdown scale", 10 * breakdown, "MV/cm")
show("Silica voltage drop before", F[0] * t_before, "V")
show("Silica voltage drop after", F[1] * t_after, "V")
show("Fixed-voltage WKB ratio, no confinement", R_voltage, "times")
show("Fixed-voltage exact staircase ratio", R_stair, "times")
show("Confinement energy before", E0[0], "eV")
show("Confinement energy after", E0[1], "eV")
show("Attempt rate before", rate[0], "1/s")
show("Attempt rate after", rate[1], "1/s")
show("Attempt-rate gain", rate_gain, "times")
show("Transmission ratio with confinement", R_confined, "times")
show("Estimated fixed-voltage current ratio", R_current, "times")
show("Temperature", temperature, "K")
show("Thermal transmission gain before", gains[0], "times")
show("Thermal transmission gain after", gains[1], "times")
show("Thermally averaged ratio", R_thermal, "times")
show("Silica optical permittivity", eps_optical, "(relative)")
show("Image lowering at 0.75 nm", image_energy, "eV")
show("Ratio with substrate image force", R_image, "times")
show("Silica band gap, rough", gap_ox, "eV")
show("Two-band ratio at unchanged mass", R_twoband, "times")
print("finished without a failed check")
```

Output:

```
Silica barrier: 3.1 eV
Silica mass: 0.5 free-electron masses
Silica thickness before: 1 nm
Silica thickness after: 0.5 nm
Upper oxide thickness: 2 nm
Upper oxide barrier: 1.5 eV
Upper oxide mass: 0.2 free-electron masses
Silica decay constant: 6.378 1/nm
Upper oxide decay constant: 2.806 1/nm
Exponent before: 23.98 (dimensionless)
Exponent after: 17.6 (dimensionless)
WKB transmission before: 3.848e-11
WKB transmission after: 2.266e-08
Main WKB ratio: 588.9 times
Exact ratio, silica 1.0 to 0.5 nm: 588.8 times
Exact ratio, silica 0.5 to 0 nm in stack: 538.4 times
Exact ratio, bare silica 0.5 to 0 nm: 254.4 times
Silica thickness per decade: 0.1805 nm
Factor per 0.1 nm silica: 3.581 times
Ratio for mass 0.4: 300.3 times
Ratio for mass 0.6: 1083 times
Stack voltage: 0.5 V
Equivalent oxide thickness before: 1.39 nm
Equivalent oxide thickness after: 0.89 nm
Capacitance and charge gain: 1.562 times
Silica field before: 3.597 MV/cm
Silica field after: 5.618 MV/cm
Rough breakdown scale: 10 MV/cm
Silica voltage drop before: 0.3597 V
Silica voltage drop after: 0.2809 V
Fixed-voltage WKB ratio, no confinement: 394.2 times
Fixed-voltage exact staircase ratio: 395 times
Confinement energy before: 0.1981 eV
Confinement energy after: 0.2667 eV
Attempt rate before: 4.21e+13 1/s
Attempt rate after: 5.667e+13 1/s
Attempt-rate gain: 1.346 times
Transmission ratio with confinement: 471.3 times
Estimated fixed-voltage current ratio: 990.8 times
Temperature: 358 K
Thermal transmission gain before: 1.221 times
Thermal transmission gain after: 1.175 times
Thermally averaged ratio: 566.8 times
Silica optical permittivity: 2.1 (relative)
Image lowering at 0.75 nm: 0.159 eV
Ratio with substrate image force: 495.6 times
Silica band gap, rough: 9 eV
Two-band ratio at unchanged mass: 174.9 times
finished without a failed check
```
